# Quasiparticle current of a junction between two superconductors

**Problem.** Two superconductors with gaps $\Delta_1\ge\Delta_2>0$ are joined by a tunnel barrier of normal-state resistance $R$ and held at a constant voltage $V>0$.

1. Write the quasiparticle current as an energy integral.
2. Find the current at $T=0$ and its jump at $eV=\Delta_1+\Delta_2$, and extend the jump to $T>0$.
3. For $\Delta_1>\Delta_2$ and $T>0$, find the singularity at $eV=\Delta_1-\Delta_2$ and the sign of $dI/dV$ on either side.
4. Evaluate the results for a model junction with unequal gaps.

**Premises and conventions.**

- Tunnelling is taken to lowest order, with a constant squared matrix element $|t|^2$.
- The normal densities of states $N_1,N_2$ (per spin) are constant. Both electrodes are BCS superconductors in equilibrium at the same $T$, and $\Delta_1,\Delta_2$ are the gaps at that temperature.
- $I$ denotes the quasiparticle part of the current; pair terms are not included.
- $e>0$. Energies are measured from each electrode's own chemical potential, with $\mu_1-\mu_2=eV$. An electron at energy $E$ in electrode 1 therefore enters electrode 2 at $E+eV$. $I$ is positive when electrons flow from 1 to 2.
- $f(E)=1/(e^{E/k_BT}+1)$.

## Solution 1: the current integral

**Density of states.** A state of normal energy $\xi$ has excitation energy $\varepsilon=\sqrt{\xi^2+\Delta^2}$. It contributes weight $u^2=\tfrac12(1+\xi/\varepsilon)$ at $E=\varepsilon$ and $v^2=\tfrac12(1-\xi/\varepsilon)$ at $E=-\varepsilon$. For given $|E|>\Delta$ there are two roots, $\xi=\pm\sqrt{E^2-\Delta^2}$. Their weights add to 1, and each carries the Jacobian $|d\xi/dE|=|E|/\sqrt{E^2-\Delta^2}$. In units of the normal density,

$$n_i(E)=\frac{|E|}{\sqrt{E^2-\Delta_i^2}}\ \ (|E|>\Delta_i),\qquad n_i(E)=0\ \ (|E|<\Delta_i).$$

**Rates.** The golden rule gives the forward rate the factor $f(E)[1-f(E+eV)]$ and the backward rate the factor $f(E+eV)[1-f(E)]$. Their difference is $f(E)-f(E+eV)$. With two spins,

$$I=\frac{4\pi e|t|^2N_1N_2}{\hbar}\int_{-\infty}^{\infty}n_1(E)\,n_2(E+eV)\,[f(E)-f(E+eV)]\,dE .$$

In the normal state $n_1=n_2=1$ and the integral equals $eV$. Hence $1/R=4\pi e^2|t|^2N_1N_2/\hbar$, and

$$I=\frac1{eR}\int_{-\infty}^{\infty}n_1(E)\,n_2(E+eV)\,[f(E)-f(E+eV)]\,dE. \tag{1}$$

**Three branches.** Since $V>0$, the signs of $E$ and $E+eV$ leave three cases, $I=I_a+I_b+I_c$.

- $I_a$, both energies positive. With $E=x$,
$$eR\,I_a=\int_{\Delta_1}^\infty n_1(x)\,n_2(x+eV)\,[f(x)-f(x+eV)]\,dx .$$
The lower limit is $\Delta_1$ because $\Delta_1+eV>\Delta_2$.
- $I_b$, both energies negative. With $E=-x$ and $f(-y)=1-f(y)$,
$$eR\,I_b=\int_{\max(\Delta_1,\,\Delta_2+eV)}^\infty n_1(x)\,n_2(x-eV)\,[f(x-eV)-f(x)]\,dx .$$
- $I_c$, with $E=-x<0<eV-x$. This requires $x>\Delta_1$ and $eV-x>\Delta_2$, hence $eV>\Delta_1+\Delta_2$:
$$eR\,I_c=\int_{\Delta_1}^{eV-\Delta_2} n_1(x)\,n_2(eV-x)\,[1-f(x)-f(eV-x)]\,dx .$$

## Solution 2: the jump at the sum gap

At $T=0$, $f$ vanishes at positive energies. The brackets in $I_a$ and $I_b$ are then zero and the bracket in $I_c$ is 1. Therefore $I=0$ for $0<eV<\Delta_1+\Delta_2$.

Just above the threshold put $eV=\Delta_1+\Delta_2+w$ with $w>0$, and substitute $x=\Delta_1+w\sin^2\theta$. Then $eV-x=\Delta_2+w\cos^2\theta$ and $dx=2w\sin\theta\cos\theta\,d\theta$. The square roots contain

$$x^2-\Delta_1^2=w\sin^2\theta\,(2\Delta_1+w\sin^2\theta),$$
$$(eV-x)^2-\Delta_2^2=w\cos^2\theta\,(2\Delta_2+w\cos^2\theta).$$

The factors $w\sin\theta\cos\theta$ cancel, leaving

$$eR\,I_c=2\int_0^{\pi/2}\frac{(\Delta_1+w\sin^2\theta)(\Delta_2+w\cos^2\theta)}{\sqrt{(2\Delta_1+w\sin^2\theta)(2\Delta_2+w\cos^2\theta)}}\,[1-f(x)-f(eV-x)]\,d\theta. \tag{2}$$

The integrand is continuous in $\theta$ and $w$ down to $w=0$, so the limit may be taken inside the integral. At $T=0$,

$$\lim_{w\to0^+}eR\,I_c=2\cdot\frac{\pi}{2}\cdot\frac{\Delta_1\Delta_2}{2\sqrt{\Delta_1\Delta_2}},\qquad
\boxed{\delta I_0=\frac{\pi\sqrt{\Delta_1\Delta_2}}{2eR}}$$

For equal gaps this is $\pi\Delta/(2eR)$.

At $T>0$ the bracket in (2) tends to $1-f(\Delta_1)-f(\Delta_2)$. The singular energies in $I_a$ coincide for no $V>0$, and those in $I_b$ coincide at $eV=\Delta_1-\Delta_2$, which is below $\Delta_1+\Delta_2$. Both branches are therefore continuous at the sum gap, and the jump of the total current is

$$\delta I_T=\delta I_0\,[1-f(\Delta_1)-f(\Delta_2)]. \tag{3}$$

## Solution 3: the peak at the difference gap

Let $\Delta_1>\Delta_2$, $T>0$ and $eV=\Delta_1-\Delta_2+\delta$, with $a=|\delta|$ small. Here $eV<\Delta_1+\Delta_2$, so $I_c=0$. In $I_a$ the argument of $n_2$ stays above $\Delta_1+eV>\Delta_2$, so $I_a$ is smooth in $V$. The singular part lies in $I_b$.

**Common form on both sides.** Let $z\ge0$ be the distance of $x$ from the lower limit, and write $\varepsilon_1=x$, $\varepsilon_2=x-eV$. Then

- for $\delta>0$: $\varepsilon_1=\Delta_1+a+z,\ \varepsilon_2=\Delta_2+z$;
- for $\delta<0$: $\varepsilon_1=\Delta_1+z,\ \varepsilon_2=\Delta_2+a+z$.

In both cases $(\varepsilon_1-\Delta_1)(\varepsilon_2-\Delta_2)=z(z+a)$, so

$$eR\,I_b=\int_0^\infty\frac{g(z,a)}{\sqrt{z(z+a)}}\,dz,\qquad g=\frac{\varepsilon_1\varepsilon_2\,[f(\varepsilon_2)-f(\varepsilon_1)]}{\sqrt{(\varepsilon_1+\Delta_1)(\varepsilon_2+\Delta_2)}}. \tag{4}$$

The function $g$ is smooth for $z,a\ge0$ and decays exponentially at large $z$. Its value at the origin is the same from both sides:

$$g_0=g(0,0)=\tfrac12\sqrt{\Delta_1\Delta_2}\,[f(\Delta_2)-f(\Delta_1)]>0,$$

which is positive because $f$ decreases with energy.

**Logarithm.** Split (4) at a fixed energy $\Lambda$. The part $z>\Lambda$ stays bounded as $a\to0$. For $z<\Lambda$ write $g(z,a)=g(0,a)+[g(z,a)-g(0,a)]$. The bracket is at most $Cz$ in magnitude for some constant $C$, and $\sqrt{z(z+a)}\ge z$, so it contributes at most $C\Lambda$. The first term needs

$$\int_0^\Lambda\frac{dz}{\sqrt{z(z+a)}}=2\,\mathrm{arsinh}\sqrt{\Lambda/a}=\ln\frac{4\Lambda}{a}+o(1).$$

Since $g(0,a)=g_0+O(a)$ and $a\ln(1/a)\to0$,

$$\boxed{I=\frac{\sqrt{\Delta_1\Delta_2}}{2eR}\,[f(\Delta_2)-f(\Delta_1)]\,\ln\frac{\Lambda}{|eV-(\Delta_1-\Delta_2)|}+O(1)} \tag{5}$$

A change of $\Lambda$ is absorbed in the bounded term. The current diverges logarithmically from both sides.

**Slope.** A bounded remainder can have a large derivative, so the slope is found from (4) directly. For $a>0$,

$$eR\,\frac{dI_b}{da}=-\frac12\int_0^\infty\frac{g\,dz}{z^{1/2}(z+a)^{3/2}}+\int_0^\infty\frac{\partial_a g\,dz}{\sqrt{z(z+a)}} .$$

Differentiation under the integral is allowed because, for $a$ in a closed interval of positive values, the differentiated integrand is bounded by a multiple of $z^{-1/2}$ near $z=0$ and decays exponentially at large $z$.

By the argument above, the second integral is $O(\ln(\Lambda/a))$. In the first, the part $z>\Lambda$ is bounded, and $g(0,a)$ multiplies

$$\int_0^\Lambda\frac{dz}{z^{1/2}(z+a)^{3/2}}=\frac2a\sqrt{\frac{\Lambda}{\Lambda+a}} .$$

This gives $-g_0/a+O(1)$. The remainder $g(z,a)-g(0,a)$ contributes at most $\tfrac12C\int_0^\Lambda dz/(z+a)=O(\ln(\Lambda/a))$. With $da=\pm e\,dV$ for $\delta\gtrless0$, and with the slope of $I_a$ bounded,

$$\frac{dI}{dV}=-\frac{g_0}{R\,\delta}+O\!\left(\ln\frac{\Lambda}{|\delta|}\right). \tag{6}$$

Close to the singularity the slope is positive below $eV=\Delta_1-\Delta_2$ and negative above it. The current has a logarithmic peak followed by negative differential conductance.

## Solution 4: a model junction

The gaps at $T=$ 0.5 K are assumed to be $\Delta_1=$ 0.230 meV and $\Delta_2=$ 0.190 meV, and the junction resistance is assumed to be $R=$ 1000 Ω. The voltages and currents below are those of this model junction.

**Sum gap.** The jump lies at $V=(\Delta_1+\Delta_2)/e=$ 0.420 mV. The zero-temperature formula with these gaps gives $\delta I_0=$ 328.4 nA. The thermal factor in (3) is 0.9832, so $\delta I_T=$ 322.9 nA.

**Difference gap.** The peak lies at $V=(\Delta_1-\Delta_2)/e=$ 0.0400 mV. The occupations are $f(\Delta_2)=$ 0.0120 and $f(\Delta_1)=$ 0.00478, so the coefficient of the logarithm in (5) is $g_0/(eR)=$ 0.756 nA.

Numerical integration of $I_a+I_b$ near the peak gives:

| $eV-(\Delta_1-\Delta_2)$ (meV) | $I$ (nA) |
|---|---|
| −0.010 | 1.90 |
| +0.001 | 4.32 |
| +0.010 | 3.07 |

The current falls between the last two rows although the voltage rises, so by the mean value theorem $dI/dV$ is negative somewhere between them.